# How much noise current does a germanium diode produce at 100 kHz?

**Question**

I have a model germanium p⁺–n diode whose holes live 50 µs in the n region. It carries a forward current $I$ = 0.5 mA at $T$ = 300 K. For its saturation current I assume $I_0$ = 5 µA.

The low-frequency noise follows from two independent shot-noise currents, $I+I_0$ in one direction and $I_0$ in the other, so $S_I = 2q(I+2I_0)$. I need the noise at higher frequencies, where the conductance of the diode depends on frequency. Please treat the following idealised case:

- The current across the junction is carried by holes alone, at low injection.
- The n region is field-free and so long that it can be taken as semi-infinite.
- Holes cross the depletion layer instantaneously, without recombining or being generated there.
- There is no series resistance, and the voltage across the diode is held constant while the current noise is evaluated.

What I would like to know:

1. What is the spectral density $S_I$ at low frequency, and at 1 kHz, 10 kHz and 100 kHz?
2. What is the rms noise current in a band 1 kHz wide, centred on 100 kHz?
3. At which frequency has $S_I$ doubled from its low-frequency value?
4. At what temperature would an ordinary conductor, with the same conductance as the diode, give the same noise?

---

**Answer**

The missing noise comes from holes that enter the n region and diffuse back before they recombine. At low frequency their two crossings cancel. At higher frequency the delay between the crossings spoils the cancellation. The same delay raises the conductance, so noise and conductance can be calculated together.

**Conventions.** $S_I(f)$ is the one-sided spectral density, defined for $f>0$, so the mean-square current in a band is $\int S_I\,df$. Time dependence is $e^{j\omega t}$ with $\omega=2\pi f$, $q$ is the positive elementary charge, and forward current is positive. $G(\omega)$ is the real part of the small-signal admittance $Y(\omega)$, and $G_0=G(0)$.

## Step 1: Sort the holes by what happens to them

Put the edge of the depletion layer at $x=0$ and the n region at $x>0$. Count a hole as injected when it starts at a small distance $x=a$ inside the n region. A hole that reaches $x=0$ is swept back to the p side. At the end, $a$ goes to zero.

Let holes be injected independently at mean rate $\lambda$. Each crossing gives a current pulse of charge $+q$ (into the n region) or $-q$ (out of it). There are three groups:

- **Injected holes that recombine** give one pulse, with Fourier transform $q$.
- **Injected holes that return** after a time $t_r$ give two pulses, with transform $q(1-e^{-j\omega t_r})$.
- **Holes generated thermally in the n region** that reach the junction give one pulse, with transform $-q$. Let their rate be $g$, and define $I_0=qg$.

For the returning holes define

$$H(\omega)=\left\langle e^{-j\omega t_r}\right\rangle ,$$

where the average runs over all injected holes and those that recombine contribute zero. Then $H(0)$ is the probability of return, and the direct current is

$$I=q\lambda\,[1-H(0)]-I_0 .$$

## Step 2: Find the conductance

The hole density at the depletion edge follows the voltage as $e^{qV/kT}$, and so does the injection rate $\lambda$. A small additional voltage $v(t)$ changes it by $\lambda qv/kT$. Each additional hole contributes its entry pulse and, if it returns, its exit pulse. The generated holes are unaffected. Hence

$$Y(\omega)=\frac{q^2\lambda}{kT}\,[1-H(\omega)],\qquad
G(\omega)=\frac{q^2\lambda}{kT}\,[1-\mathrm{Re}\,H(\omega)] .$$

The depletion capacitance adds an imaginary term to $Y$ and leaves $G$ unchanged. At zero frequency, the expression for $I$ gives

$$G_0=\frac{q(I+I_0)}{kT}.$$

## Step 3: Find the noise

For independent pulses arriving at a mean rate $r$, Carson's theorem gives $S=2r\langle|F(\omega)|^2\rangle$, where $F$ is the transform of one pulse or pair of pulses.

The recombining holes arrive at rate $\lambda[1-H(0)]$ and contribute

$$2q^2\lambda[1-H(0)]=2q(I+I_0).$$

The collected holes contribute $2q^2g=2qI_0$.

For a returning hole, $|1-e^{-j\omega t_r}|^2=2-2\cos\omega t_r$. Averaging over the injected holes gives the contribution

$$4q^2\lambda\,[H(0)-\mathrm{Re}\,H(\omega)]=4kT\,[G(\omega)-G_0].$$

This is the thermal noise of the additional conductance. The sum is

$$S_I=2q(I+2I_0)+4kT[G(\omega)-G_0].$$

Since $4kTG_0=4q(I+I_0)$, this becomes

$$\boxed{S_I(\omega)=4kT\,G(\omega)-2qI}$$

which is van der Ziel's high-frequency formula. Two limits check it:

- At zero bias $I=0$, and it gives the thermal noise $4kTG$.
- At reverse saturation $I=-I_0$, so $\lambda$ and $G$ vanish, and it gives the shot noise $2qI_0$.

## Step 4: Put in the long n region

Let $H(x)$ be the same average for a hole that starts at $x$, with diffusion coefficient $D$ and lifetime $\tau$. In a short time $dt$ the hole recombines with probability $dt/\tau$. Otherwise it moves by a random step of mean zero and mean square $2D\,dt$, while the phase factor changes by $1-j\omega\,dt$. To first order in $dt$ this gives

$$D\,\frac{d^2H}{dx^2}=\left(\frac1\tau+j\omega\right)H .$$

A hole at the edge returns at once, so $H=1$ at $x=0$, and $H$ stays bounded at large $x$. With $L=\sqrt{D\tau}$ and the square root of positive real part, the solution is

$$H(x)=\exp\!\left(-\frac{x}{L}\sqrt{1+j\omega\tau}\right).$$

Now set $x=a$ and let $a\to0$ while $q\lambda[1-H(0)]=I+I_0$ stays fixed:

$$\frac{Y(\omega)}{G_0}=\lim_{a\to0}\frac{1-e^{-(a/L)\sqrt{1+j\omega\tau}}}{1-e^{-a/L}}=\sqrt{1+j\omega\tau}.$$

The real part is

$$\rho(\omega)\equiv\frac{G(\omega)}{G_0}=\sqrt{\frac{1+\sqrt{1+(\omega\tau)^2}}{2}} .$$

Neither $D$ nor the junction area is needed separately once $I$, $I_0$ and $\tau$ are known.

## Step 5: Insert the numbers

**Low frequency.** The thermal voltage is $kT/q$ = 25.9 mV, so

$G_0$ = (0.505 mA)/(25.9 mV) = 19.5 mA/V.

The low-frequency noise is

$S_I(0)=2q(I+2I_0)$ = 2 × (1.60 × 10⁻¹⁹ C) × (0.510 mA) = 1.63 × 10⁻²² A²/Hz,

where 1 C·A = 1 A²/Hz.

**Higher frequencies.** For each frequency, calculate $\omega\tau$, then $\rho$, then $G=\rho G_0$, and finally $S_I=4kTG-2qI$:

| $f$ (kHz) | $\omega\tau$ | $\rho$ | $G$ (mA/V) | $S_I$ (A²/Hz) | $S_I/S_I(0)$ |
|---:|---:|---:|---:|---:|---:|
| 1 | 0.314 | 1.01 | 19.8 | 1.67 × 10⁻²² | 1.02 |
| 10 | 3.14 | 1.47 | 28.6 | 3.14 × 10⁻²² | 1.92 |
| 100 | 31.4 | 4.03 | 78.7 | 1.14 × 10⁻²¹ | 6.99 |

For the last row, written out with units:

- $4kTG$ = 4 × (4.14 × 10⁻²¹ J) × (78.7 mA/V) = 1.30 × 10⁻²¹ A²/Hz
- $2qI$ = 2 × (1.60 × 10⁻¹⁹ C) × (0.5 mA) = 1.60 × 10⁻²² A²/Hz

Their difference is $S_I$ = 1.14 × 10⁻²¹ A²/Hz. Of this, the returning holes supply $4kT(G-G_0)$ = 9.80 × 10⁻²² A²/Hz. The remainder is the low-frequency shot noise.

**Noise in the band.** Using the density at the band centre for the whole bandwidth $\Delta f$,

$i_\mathrm{rms}=\sqrt{S_I\,\Delta f}$ = √[(1.14 × 10⁻²¹ A²/Hz) × (1 kHz)] = 1.07 nA.

The low-frequency density would have given 0.404 nA.

**Frequency at which the noise doubles.** Set $S_I=2S_I(0)$:

$$4q(I+I_0)\rho-2qI=4q(I+2I_0)
\quad\Rightarrow\quad
\rho_2=\frac{3I+4I_0}{2(I+I_0)} .$$

To turn $\rho_2$ into a frequency, write $\sqrt{1+j\omega\tau}=\rho+j\sigma$ and square it. The real part gives $\rho^2-\sigma^2=1$ and the imaginary part gives $\omega\tau=2\rho\sigma$. Therefore

$$f_2=\frac{\rho_2\sqrt{\rho_2^2-1}}{\pi\tau}.$$

Here $\rho_2$ = 1.50, and with $\tau$ = 50 µs this gives $f_2$ = 10.8 kHz.

**Equivalent temperature.** A conductor of conductance $G$ at temperature $T_n$ has thermal noise $4kT_nG$. Equating this to $S_I$ gives

$$T_n=\frac{S_I}{4kG}=T-\frac{qI}{2kG}.$$

At low frequency $T_n$ = 151 K, and at 100 kHz it is 263 K. In forward bias the equivalent temperature lies below $T$, because the subtracted term is positive. As the frequency rises, $G$ grows without bound in this model and $T_n$ approaches $T$.

## Results

1. $S_I$ is 1.63 × 10⁻²² A²/Hz at low frequency, then 1.67 × 10⁻²², 3.14 × 10⁻²² and 1.14 × 10⁻²¹ A²/Hz at 1, 10 and 100 kHz.
2. The rms noise current in the band is 1.07 nA.
3. The spectral density has doubled at 10.8 kHz.
4. The equivalent temperature is 151 K at low frequency and 263 K at 100 kHz.

These numbers belong to the model diode with the assumed $I_0$. The boxed formula needs independent holes, instantaneous crossings and the exponential injection law. The square-root form of $Y$ also needs the field-free, semi-infinite n region with a single lifetime.